# The conductance peak of an interface-state continuum at ωτ = 1.98

A germanium capacitor at 200 K has interface states that capture electrons with a time constant of 143.8 µs. At a fixed voltage amplitude, a single relaxation with this time constant would absorb the most energy per cycle at $1/(2\pi\tau)=1107$ Hz. The calculated loss peak lies at 2192 Hz, higher by a factor of 1.98. This factor contains neither the temperature nor the density of states nor any property of germanium. It comes from summing the response of levels spread in energy, and it holds for a particular definition of $\tau$.

Consider an n-type semiconductor under an insulator and a gate, biased so that the surface is depleted of electrons but not inverted. Interface states have density $D$ per unit area and unit energy, and exchange electrons with the conduction band only. Let $f$ be the probability that a state of energy $E$ is occupied, $n$ the electron density at the surface, $c$ the capture coefficient (cross-section times mean electron speed) and $e$ the emission rate. Then

$$\frac{df}{dt}=c\,n\,(1-f)-e\,f .$$

The first term needs an empty state and a free electron, the second an occupied state. In equilibrium, with $n=n_s$ and $f=f_0$, the two terms cancel, so that

$$e=c\,n_s\frac{1-f_0}{f_0},\qquad c\,n_s+e=\frac{c\,n_s}{f_0}.$$

Now let the surface potential, measured from the bulk, change by $\delta\psi\,e^{i\omega t}$. A positive $\delta\psi$ lowers the electron energy at the surface. The free electrons are taken to follow at once with Boltzmann statistics, so for $q|\delta\psi|\ll kT$ their density changes by $\delta n=n_s\,q\delta\psi/kT$. The level moves together with the band edge, its depth below the band is unchanged, and $e$ stays constant. Keeping first-order terms, which drops the product $\delta n\,\delta f$, gives

$$i\omega\,\delta f=c\,\delta n\,(1-f_0)-(c\,n_s+e)\,\delta f .$$

Define the capture time $\tau=1/(c\,n_s)$ and insert the expressions for $\delta n$ and $c\,n_s+e$:

$$i\omega\,\delta f+\frac{\delta f}{\tau f_0}=\frac{1-f_0}{\tau}\,\frac{q\,\delta\psi}{kT}.$$

Multiplication by $\tau f_0$ yields

$$\delta f=\frac{f_0(1-f_0)}{1+i\omega\tau f_0}\,\frac{q\,\delta\psi}{kT}.$$

A level thus relaxes in the time $f_0\tau$, not $\tau$. A level far below the Fermi energy has $f_0\approx1$ and relaxes in $\tau$; a level far above it empties quickly and relaxes much faster. Unless the frequency is so high that levels near the Fermi energy lag far behind, both kinds contribute little, because $f_0(1-f_0)$ is small for a state that is almost surely full or almost surely empty.

Electrons that enter the states come from the bulk, so the conventional current runs from the surface to the bulk, in the direction that a positive $\delta\psi$ drives through a passive element. Its density is $q$ times the rate at which the number of trapped electrons grows, $J=i\omega q\int D\,\delta f\,dE$. The admittance per unit area, $Y=J/\delta\psi$, is

$$Y=i\omega\,\frac{q^2}{kT}\int D\,\frac{f_0(1-f_0)}{1+i\omega\tau f_0}\,dE .$$

Suppose that $D$ and $c$ do not vary over the few $kT$ around the Fermi energy where $f_0(1-f_0)$ is appreciable. The occupancy is $f_0=1/(1+g\,e^{(E-E_F)/kT})$, with $g$ a constant degeneracy factor. Differentiation gives

$$\frac{df_0}{dE}=-\frac{f_0(1-f_0)}{kT},\qquad f_0(1-f_0)\,dE=-kT\,df_0 ,$$

for any $g$. The weight in the integral is therefore just the element of occupancy. As $E$ rises through the gap, $f_0$ falls from nearly 1 to nearly 0; reversing the limits absorbs the minus sign. With $x=\omega\tau$,

$$Y=i\omega q^2D\int_0^1\frac{df}{1+ixf}=i\omega q^2D\,\frac{\ln(1+ix)}{ix}=\frac{q^2D}{\tau}\ln(1+ix).$$

Since $1+ix$ has modulus $\sqrt{1+x^2}$ and phase $\arctan x$, the logarithm is $\tfrac12\ln(1+x^2)+i\arctan x$. Writing $Y=G_p+i\omega C_{it}$ and dividing by $\omega=x/\tau$ gives

$$\frac{G_p}{\omega}=q^2D\,\frac{\ln(1+x^2)}{2x},\qquad C_{it}=q^2D\,\frac{\arctan x}{x}.$$

Here $D$ is counted per joule. If it is counted per electronvolt, one factor $q$ is used up in the conversion and the prefactor is numerically $qD$.

For $x\ll1$ the capacitance tends to $q^2D$: the states stay in equilibrium with the band. The loss is then $q^2D\,x/2$, where the factor $\tfrac12$ is the mean of $f$ over the interval from 0 to 1. For $x\gg1$ the loss falls as $q^2D\,\ln x/x$, more slowly than the $1/x$ of a single level. Levels from the Fermi energy up to about $kT\ln x$ above it lag behind the voltage and contribute roughly equally per unit energy, and this range widens with frequency. The conductance $G_p$ itself has no peak; it grows as $\ln(1+x^2)$. In a real gap this growth ends when even the levels at the band edge, with $f_0\approx n_s/N_c$ for $g=1$, no longer follow, that is near $x\sim N_c/n_s$, where $N_c$ is the effective density of states of the conduction band.

The peak belongs to $G_p/\omega$. Let $h(x)=\ln(1+x^2)/(2x)$. Its derivative is

$$h'(x)=\frac{1}{1+x^2}-\frac{\ln(1+x^2)}{2x^2}=-\frac{F(u)}{2x^2},\qquad F(u)=\ln u-2+\frac2u,\quad u=1+x^2 .$$

In the last step $2x^2/(1+x^2)=2(u-1)/u=2-2/u$ was used. At $u=1$, which is zero frequency, $F=0$. Its derivative $F'(u)=(u-2)/u^2$ is negative up to $u=2$ and positive beyond. So $F$ first falls below zero, then rises without limit and crosses zero once. Before the crossing $h'>0$, after it $h'<0$, and $h$ has a single maximum.

To locate the crossing, note that $F(5)=\ln5-1.6=0.00944$ while $F'(5)=0.12$. One Newton step gives $u=5-0.00944/0.12=4.921$ and $x=\sqrt{3.921}=1.980$. A closed form follows from $w=-2/u$. The condition $\ln u=2-2/u$ becomes $u=e^{2+w}$, and replacing $u$ by $-2/w$ gives

$$w\,e^{w}=-2e^{-2}.$$

One root is $w=-2$, the point $u=1$ already known. The other has $w>-1$, since $u>2$, and is the principal branch $W_0$ of the Lambert function:

$$x_p=\sqrt{-\frac{2}{W_0(-2e^{-2})}-1}=1.98029 .$$

At the maximum $\ln(1+x_p^2)=2x_p^2/(1+x_p^2)$, so the height is

$$h(x_p)=\frac{x_p}{1+x_p^2}=0.40237 .$$

The value can be understood from the single levels. Under the integral, each element of occupancy contributes

$$\frac{xf}{1+x^2f^2}$$

to the loss in units of $q^2D$, with its maximum at $x=1/f$. A level with $f_0=\tfrac12$, which for $g=1$ lies at the Fermi energy, peaks at $x=2$, and such levels carry the largest weight per unit energy. Faster and slower levels on either side nearly balance, and the sum peaks just below 2.

The same expression fixes the area under the curve. With $y=xf$,

$$\int_0^\infty\frac{xf}{1+x^2f^2}\,\frac{dx}{x}=\int_0^\infty\frac{dy}{1+y^2}=\frac{\pi}{2}$$

for each $f$, so the area of $h$ over $\ln\omega$ is also $\pi/2$. A single level of equal area has height $\tfrac12$. The continuum is lower, at 0.402, and wider: its half-height frequencies have the ratio 28.7, against 13.9 for one level.

For the germanium capacitor the inputs are rough values: a surface Fermi energy 0.25 eV below the conduction band, a capture cross-section of $10^{-16}$ cm² and $D=10^{12}$ cm⁻²eV⁻¹. At 200 K, $kT=17.235$ meV and $N_c=5.632\times10^{18}$ cm⁻³, so

$$n_s=N_c\,e^{-0.25/0.017235}=2.824\times10^{12}\ \text{cm}^{-3}.$$

With a mean electron speed of $2.462\times10^7$ cm/s,

$$\tau=\frac{1}{10^{-16}\times2.462\times10^{7}\times2.824\times10^{12}}\ \text{s}=143.8\ \text{µs},$$

and the peak frequency is $1.980/(2\pi\tau)=2192$ Hz. The scale of the loss is $q^2D=0.1602$ µF/cm², which makes the peak $0.40237\times0.1602=0.0645$ µF/cm². At $x=0.1$, 1 and 10 the loss is 0.0080, 0.0555 and 0.0370 µF/cm²; the slow fall on the high side is visible.

Reading this peak by the rule for one level, $x=1$ and height $q^2D/2$, would give a density of 0.805 and a time of 0.505 times the true values. The density suffers little from the wrong model, the time by a factor of two.

The instrument does not see $Y$ directly. The states lie in parallel with the depletion capacitance $C_D$, and the whole in series with the insulator capacitance $C_{ox}$. Let $C_p=C_D+C_{it}$ and $Y_p=G_p+i\omega C_p$, and let the measured admittance be $Y_m=G_m+i\omega C_m$. Impedances in series add, so $1/Y_p=1/Y_m-1/(i\omega C_{ox})$, or

$$Y_p=\frac{i\omega C_{ox}\,(G_m+i\omega C_m)}{-G_m+i\omega(C_{ox}-C_m)} .$$

Multiply above and below by the conjugate of the denominator, $-G_m-i\omega(C_{ox}-C_m)$. The real part of the new numerator is

$$\omega^2C_{ox}C_mG_m+\omega^2C_{ox}(C_{ox}-C_m)G_m=\omega^2C_{ox}^2G_m ,$$

and therefore

$$\frac{G_p}{\omega}=\frac{\omega\,C_{ox}^2\,G_m}{G_m^2+\omega^2(C_{ox}-C_m)^2}.$$

The depletion capacitance has dropped out. For an insulator equivalent to 5 nm of SiO₂, $C_{ox}=0.6906$ µF/cm², and with a doping of $10^{16}$ cm⁻³, $C_D=0.0958$ µF/cm². At the peak frequency the terminals then show $C_m=0.14889$ and $G_m/\omega=0.03988$ µF/cm². Dividing the formula above and below by $\omega^2$ and inserting these,

$$\frac{G_p}{\omega}=\frac{0.6906^2\times0.03988}{0.03988^2+0.54171^2}=0.0645\ \text{µF/cm}^2 ,$$

as before. The uncorrected $G_m/\omega$ peaks at 2750 Hz instead of 2192 Hz. The reason follows from the inverse relation, obtained by the same algebra:

$$\frac{G_m}{\omega}=\frac{G_p}{\omega}\,\frac{C_{ox}^2}{(C_{ox}+C_p)^2+(G_p/\omega)^2}.$$

Where $G_p/\omega$ is stationary, $C_p$ is still falling with frequency, so the second factor is rising and the product has not yet reached its maximum.

The derivation assumed one surface potential over the whole gate. Fixed charges in a real insulator are scattered at random, and the potential varies from place to place. A patch with potential higher by $\Delta$ has more electrons and a capture time $\tau e^{-q\Delta/kT}$. If all patches receive the same alternating surface potential, the loss is the average of $h(x\,e^{-q\Delta/kT})$. For a Gaussian spread of 30 mV rms, a rough value, the peak moves to $x=2.38$ and its height drops to 0.257. Each patch only shifts the curve along $\ln\omega$, so the area is preserved, and the lower peak must be wider: the half-height ratio becomes 278. Using the uniform formula on such a curve would give $0.257/0.402=0.64$ of the true density. If instead each patch has its own share of the insulator in series, the alternating potential differs between patches; for these values the loss extracted from the terminals is lowered about as much, but its peak stays close to $x=2$. For these values both arrangements give a half-height ratio far above 28.7 and too low a density from the uniform formula, but only the first shifts the peak appreciably. A large measured width therefore does not by itself tell how far the factor 1.98 is off, and other kinds of disorder may widen the peak too.

States inside the insulator, reached by tunnelling, act in the opposite direction. The electron density that leaks to depth $z$ falls as $e^{-2\kappa z}$, with $\kappa=\sqrt{2m\Phi}/\hbar$ for a barrier $\Phi$ and tunnelling mass $m$, so the capture time grows to $\tau e^{2\kappa z}$. Let their density be $N$ per volume and energy, uniform in depth, and neglect that deeper states see an alternating potential different from that at the surface. With $y=x\,e^{2\kappa z}$ and $dz=dy/(2\kappa y)$ they add

$$\frac{q^2N}{2\kappa}\int_x^\infty\frac{\ln(1+y^2)}{2y^2}\,dy=\frac{q^2N}{2\kappa}\left[\frac{\ln(1+x^2)}{2x}+\frac{\pi}{2}-\arctan x\right],$$

by partial integration; the upper limit may be infinite because $2\kappa z$ reaches about 40 across 5 nm. The bracket has the derivative $-\ln(1+x^2)/(2x^2)$, which is negative, so the peak moves down in frequency. For $N=10^{19}$ cm⁻³eV⁻¹, a barrier of 2 eV and a mass of 0.3 electron masses, all rough, $\kappa=3.97$ nm⁻¹ and $N/(2\kappa D)=0.126$. The peak is then at $x=1.62$ with height 0.517, which would be read as a density 29% too high. In this approximation the contribution tends to a constant, 0.198, towards low frequency instead of vanishing, which distinguishes it from potential fluctuations. If the potential drop inside the insulator is included, for a 5 nm layer with the permittivity of SiO₂, the deeper states see a larger swing than the surface. The extracted peak then lies at $x=1.60$ with height 0.521, and the low-frequency contribution keeps rising slowly, to 0.23 at $x=10^{-2}$ and 0.28 at $x=10^{-4}$.

Two further conditions concern energy and amplitude. If $D$ rises towards the conduction band by a factor $e$ per 0.1 eV, the faster levels above the Fermi energy gain weight and the peak moves to $x=2.41$, while its height, in units of $q^2D$ at the Fermi energy, changes by only 2%, to 0.393. At the frequency of the loss peak, a gate signal of 25 mV amplitude leaves 19.7 mV at the surface if the response is taken as linear. This is $1.14\,kT/q$, which is not small. If the surface potential is a pure cosine of this amplitude at every frequency, the peak of the fundamental response lies at $x=2.31$ with height 0.362, lower by 10%. With the gate driven at fixed bias, the trapped charge acts back on the surface potential, and the peak moves less far. The direction of the shift agrees with the fact that the mean of $e^{v\cos\omega t}$ exceeds 1 for any surface amplitude $v\neq0$, counted in units of $kT/q$, so that capture is faster on average. Reversing the sign of $v$ merely shifts time by half a period, so the correction starts at order $v^2$ and falls quickly as the signal is reduced.

Germanium's gap of about 0.7 eV raises the question of holes. If they follow the bulk and have the same capture coefficient, the relaxation rate becomes $c\,n_s/f_0+c\,p_s/(1-f_0)$, with $p_s$ the hole density at the surface. Here $p_s=1.24\times10^7$ cm⁻³, some $4\times10^{-6}$ of $n_s$, and the peak stays at 1.980. At 300 K, with the surface Fermi energy still 0.25 eV below the band, it would be at 1.993 for a gap of 0.66 eV, and at 1.983 for 0.70 eV. For this bias the case for cooling is therefore the frequency: with the cross-section also held fixed, the peak would lie at 621 kHz at 300 K, where series resistance is harder to exclude. Closer to inversion, where $p_s$ approaches $n_s$, the one-band formula fails.

Set beside real germanium capacitors, $D=10^{12}$ cm⁻²eV⁻¹ stands for a moderately passivated surface; good passivation gives less. The insulator is thick compared with those of scaled transistors, and the tunnelling factor $e^{-2\kappa d}\approx6\times10^{-18}$ for $d=5$ nm does not carry over to them. The cross-section and the surface Fermi energy are both uncertain. The time $\tau$ varies inversely with the first and exponentially with the second: an error of 0.05 eV in the Fermi energy changes it by a factor of 18 at 200 K. Beside that, the 3% by which the anisotropic electron mass lowers the mean speed, relative to a scalar conductivity mass, is immaterial. One assumption that real insulators break is the uniform surface potential. For the spread used here, its failure lowers the peak by 36% and can shift its position by 20%, so the last digits of 1.98029 belong to the ideal model and not to a measured capacitor. Each of these effects was computed with the others left out, so their shifts need not simply add.

## Calculated quantities

```
peak position omega*tau        1.98029
peak loss Gp/(omega q^2 D)     0.40237
numerical peak of energy sum   1.9803, 0.40237
Fermi-energy level peaks at    2.000
area over ln(omega)            1.57080
half-height ratio, continuum   28.66
half-height ratio, one level   13.93
temperature                    200 K
kT                             17.235 meV
Ec - EF at surface             0.25 eV
gap                            0.70 eV
masses long, trans, hole (m0)  1.58, 0.082, 0.34
doping                         1.0e+16 cm^-3
capture cross-section          1.0e-16 cm^2
D                              1.0e+12 cm^-2 eV^-1
insulator, SiO2-equivalent     5.0 nm
permittivities SiO2, Ge        3.9, 16.0
Nc                             5.632e+18 cm^-3
n_s                            2.824e+12 cm^-3
p_s                            1.239e+07 cm^-3
mean electron speed            2.462e+07 cm/s
tau                            143.80 us
peak frequency                 2191.7 Hz
peak frequency at 300 K        620.7 kHz
q^2 D                          0.1602 uF/cm^2
peak Gp/omega                  0.06447 uF/cm^2
Gp/omega at omega*tau=0.1      0.00797 uF/cm^2
Gp/omega at omega*tau=1.0      0.05553 uF/cm^2
Gp/omega at omega*tau=10.0     0.03697 uF/cm^2
band bending                   0.1408 eV
C_ox                           0.6906 uF/cm^2
C_depletion                    0.0958 uF/cm^2
C_m at peak frequency          0.14889 uF/cm^2
G_m/omega at peak frequency    0.03988 uF/cm^2
peak of raw G_m/omega          2749.9 Hz
recovered D                    1.0000e+12 cm^-2 eV^-1
recovered tau                  143.80 us
one-level rule: D/true D       0.8047
one-level rule: tau/true tau   0.5050
neglected effects: peak omega*tau, peak loss
 fluctuations 30 mV rms         2.385, 0.2567
  their half-height ratio      278.4
 D rising e-fold per 0.1 eV    2.406, 0.3934
 gate amplitude 25 mV          2.311, 0.3620
  surface amplitude            19.66 mV = 1.141 kT/q
 holes and finite gap, 200 K   1.9804, 0.40238
 holes and finite gap, 300 K   1.9934, 0.40344
 insulator traps               1.617, 0.5172
  their density                1.0e+19 cm^-3 eV^-1
  kappa (0.3 m0, 2 eV)         3.968 nm^-1
  N/(2 kappa D)                0.1260
tunnel factor through 5 nm     5.8e-18
degeneracy n_s/Nc              5.0e-07
speed, anisotropic/scalar mass 0.9703
```
